# Thouless Ratio, Conductance and Correlation Scales in a Micron-Long Metal Film: a numerical check

```python
# Result under test: for a diffusive film, (hbar D/L^2)/Delta = G/(e^2/hbar),
# with D the diffusion constant, L the length along the current, Delta the mean
# level spacing (both spins counted) and G the classical conductance.
# Also tested: estimates of the energy shift E_c and field shift B_c that
# decorrelate the conductance. Transmitted diffusive paths have the mean phase
# factor sqrt(s)/sinh(sqrt(s)), with s = i dE/(hbar D/L^2) for an energy shift
# and s = (2 pi dPhi/Phi0)^2/12 for a flux shift dPhi through a narrow film
# whose width W far exceeds the mean free path (s is smaller otherwise).
# E_c and B_c are the shifts at which its squared modulus is one half. In a long
# narrow film the conductance correlation itself halves near 0.84 E_c and 1.4 B_c.
# Lattice simulation: hopping = lattice constant = hbar = 1, no spin.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(12345)


def path_correlation(s):
    root = np.sqrt(complex(s))
    return abs(root / np.sinh(root)) ** 2


omega_half = brentq(lambda w: path_correlation(1j * w) - 0.5, 1.0, 30.0)
gamma_half = brentq(lambda g: path_correlation(g) - 0.5, 0.1, 10.0)
flux_half = np.sqrt(12 * gamma_half) / (2 * np.pi)

# ---- Diffusion constant from isotropic random flights (speed = mean path = 1)
walkers, flights = 20000, 100
displacement = np.zeros(walkers)
for _ in range(flights):
    displacement += rng.exponential(1.0, walkers) * rng.uniform(-1, 1, walkers)
flight_D = np.mean(displacement ** 2) / (2 * flights)
assert abs(flight_D * 3 - 1) < 0.05  # statistical error is about 1 percent

# ---- Density of states from explicit counting in a periodic box of side 1
n = np.arange(-36, 37)
n_squared = (n[:, None, None] ** 2 + n[None, :, None] ** 2
             + n[None, None, :] ** 2)
r_low, r_high = 30.0, 34.0
counted = 2 * np.sum((n_squared >= r_low ** 2) & (n_squared < r_high ** 2))
energy_low, energy_high = [(2 * np.pi * r) ** 2 / 2 for r in (r_low, r_high)]
k_middle = np.sqrt(energy_low + energy_high)
dos_ratio = counted / (energy_high - energy_low) / (k_middle / np.pi ** 2)
assert abs(dos_ratio - 1) < 0.02


# ---- Phase factor from a discretized diffusion equation in a film of length 1
def film_correlation(width, flux, omega, nx=200, ny=10):
    hx, hy = 1 / (nx + 1), width / ny
    y = (np.arange(ny) + 0.5) * hy - width / 2
    neighbours = np.full(ny, 2.0)
    neighbours[[0, -1]] = 1.0  # reflecting side walls
    across = (np.diag(neighbours) - np.eye(ny, k=1) - np.eye(ny, k=-1)) / hy ** 2

    def transmitted(phi, w):
        link = -np.exp(2j * np.pi * phi * y * hx / width) / hx ** 2
        local = sp.csr_matrix(across + np.eye(ny) * (2 / hx ** 2 + 1j * w),
                              dtype=complex)
        columns = sp.csr_matrix(np.eye(nx), dtype=complex)
        shift = sp.csr_matrix(np.eye(nx, k=1), dtype=complex)
        hop = sp.csr_matrix(np.diag(link), dtype=complex)
        forward = sp.kron(shift, hop, format='csr')
        backward = forward.conj().transpose().tocsr()
        operator = sp.kron(columns, local, format='csr') + forward + backward
        source = np.zeros(nx * ny, dtype=complex)
        source[:ny] = 1.0
        return spsolve(operator.tocsc(), source)[-ny:].sum()

    return abs(transmitted(flux, omega) / transmitted(0.0, 0.0)) ** 2


grid_energy = film_correlation(0.1, 0.0, omega_half)
assert abs(grid_energy - 0.5) < 0.005
grid_field = {}
for aspect in (0.05, 0.1):
    grid_field[aspect] = film_correlation(aspect, flux_half, 0.0)
    # the formula is the narrow-film limit, so the error must shrink with W/L
    assert abs(grid_field[aspect] - 0.5) < aspect

# ---- Quantum simulation of a disordered strip between clean leads
M, short_length, long_length = 15, 25, 60
samples, disorder_width, fermi = 200, 2.0, -1.4
sites = np.arange(1, M + 1)
q = np.pi * sites / (M + 1)
modes = np.sqrt(2 / (M + 1)) * np.sin(np.outer(sites, q))
mode_energy = -2 * np.cos(q)
transverse = -(np.eye(M, k=1) + np.eye(M, k=-1))
channels = int(np.sum(abs(fermi - mode_energy) < 2))


def lead_self_energy(energy):
    eps = energy - mode_energy
    root = np.sqrt((eps ** 2 - 4).astype(complex))
    sign = np.where(abs(eps) < 2, 1.0, np.sign(eps))
    return (modes * ((eps - sign * root) / 2)) @ modes.T


def landauer(energies, fields, potential, lengths):
    """Transmission [length][parameter, sample]; field = phase per plaquette."""
    energies, fields = np.asarray(energies), np.asarray(fields)
    sigma = np.array([lead_self_energy(e) for e in energies])[:, None]
    gamma = -2 * sigma.imag
    phase = np.exp(1j * fields[:, None] * (sites - (M + 1) / 2))[:, None, :]
    eye = np.eye(M)
    clean = energies[:, None, None, None] * eye - transverse
    left, carry, result = sigma, None, {}
    for column in range(max(lengths)):
        inverse = clean - potential[None, :, column, :, None] * eye - left
        if column + 1 in lengths:
            end = np.linalg.inv(inverse - sigma)
            through = end if carry is None else carry @ end
            product = (gamma @ through @ gamma) * through.conj()
            result[column + 1] = product.sum(axis=(-1, -2)).real
        if column + 1 == max(lengths):
            break
        green = np.linalg.inv(inverse)
        first = green if carry is None else carry @ green
        carry = -first * phase[..., None, :]
        left = phase.conj()[..., :, None] * green * phase[..., None, :]
    return result


clean_g = landauer([fermi], [0.0], np.zeros((1, 10, M)), [10])[10][0, 0]
assert abs(clean_g - channels) < 1e-6  # a clean strip transmits every channel

# Golden-rule diffusion constant from the clean two-dimensional band
k = (np.arange(1000) + 0.5) * 2 * np.pi / 1000
band = -2 * np.cos(k)[:, None] - 2 * np.cos(k)[None, :]
shell_x, shell_y = np.nonzero(abs(band - fermi) < 0.05)
site_dos = len(shell_x) / band.size / 0.1
vx, vy = 2 * np.sin(k[shell_x]), 2 * np.sin(k[shell_y])
scattering_time = 1 / (2 * np.pi * disorder_width ** 2 / 12 * site_dos)
lattice_D = np.mean(vx ** 2) * scattering_time

# Wall bounces: how much of y survives a free flight, weighted by vx^2.
# Value 1 means flights much shorter than the width.
pick = rng.choice(len(vx), 500, replace=False)
y_start = ((np.arange(40) + 0.5) / 40 - 0.5) * M
flight_time = -scattering_time * np.log(1 - (np.arange(100) + 0.5) / 100)
unfolded = (y_start[None, :, None] + M / 2
            + vy[pick][:, None, None] * flight_time[None, None, :]) % (2 * M)
y_later = np.minimum(unfolded, 2 * M - unfolded) - M / 2
overlap = np.mean(y_start[None, :, None] * y_later, axis=(1, 2))
persistence = (np.sum(vx[pick] ** 2 * overlap) / np.sum(vx[pick] ** 2)
               / np.mean(y_start ** 2))
assert 0 < persistence < 1

# Level spacing counted from eigenvalues of closed disordered strips
hop_x = -(np.eye(long_length, k=1) + np.eye(long_length, k=-1))
closed = np.kron(hop_x, np.eye(M)) + np.kron(np.eye(long_length), transverse)
levels, trials, half_window = 0, 4, 0.4
for _ in range(trials):
    onsite = rng.uniform(-0.5, 0.5, M * long_length) * disorder_width
    spectrum = np.linalg.eigvalsh(closed + np.diag(onsite))
    levels += np.sum(abs(spectrum - fermi) < half_window)
lattice_spacing = 2 * half_window * trials / levels
lattice_thouless = lattice_D / long_length ** 2
lattice_ratio = lattice_thouless / lattice_spacing
predicted_g = 2 * np.pi * lattice_ratio

# Contact resistance acts as an added length in the correlation estimates
effective_length = long_length * (1 + predicted_g / channels)
energy_scale = omega_half * lattice_D / effective_length ** 2
field_scale = np.sqrt(12 * gamma_half / persistence) / (M * effective_length)
background = 2 * np.pi * 4 / (M * long_length)  # four flux quanta
factors = np.array([1 / 3, 1.0, 3.0])
energy_list = fermi + energy_scale * np.r_[0, factors, 0, 0, 0]
field_list = background + field_scale * np.r_[0, 0, 0, 0, factors]
potential = rng.uniform(-0.5, 0.5, (samples, long_length, M)) * disorder_width
transmission = landauer(energy_list, field_list, potential,
                        [short_length, long_length])
g_short = transmission[short_length][0].mean()
g_long = transmission[long_length][0].mean()
bulk_g = (long_length - short_length) / long_length / (1 / g_long - 1 / g_short)
# tolerance: golden rule, finite width, residual interference, sampling
assert abs(bulk_g / predicted_g - 1) < 0.25, (bulk_g, predicted_g)
g_samples = transmission[long_length]
fluctuation = g_samples[0].std(ddof=1)
assert 0.15 < fluctuation < 0.40, fluctuation  # order one in e^2/h
correlation = [np.corrcoef(g_samples[0], g_samples[p])[0, 1] for p in range(1, 7)]
for group in (correlation[:3], correlation[3:]):
    # half decay must lie within a factor three of the estimate
    assert group[0] > 0.5 and group[2] < 0.5, correlation
    assert group[0] > group[1] > group[2], correlation

# ---- Worked example: free-electron film, energies in eV, lengths in angstrom
k_fermi, mean_path = 1.0, 50.0
length, width, thickness = 10000.0, 1000.0, 200.0
hbar2_over_m = const.hbar ** 2 / const.m_e / const.e * 1e20
hbar_D = hbar2_over_m * k_fermi * mean_path / 3
dos = k_fermi / (np.pi ** 2 * hbar2_over_m)
thouless = hbar_D / length ** 2
spacing = 1 / (dos * length * width * thickness)
ratio = thouless / spacing

# Independent road: Drude conductance in SI units
velocity = const.hbar * k_fermi * 1e10 / const.m_e
density = (k_fermi * 1e10) ** 3 / (3 * np.pi ** 2)
drude = density * const.e ** 2 * (mean_path * 1e-10 / velocity) / const.m_e
conductance = drude * width * thickness / length * 1e-10
assert abs(conductance / (const.e ** 2 / const.hbar) / ratio - 1) < 1e-9

E_c = omega_half * thouless
inverse_area = flux_half / (length * width)
B_c = inverse_area * 1e20 * const.h / const.e
zeeman = 2 * const.physical_constants['Bohr magneton in eV/T'][0] * B_c
g_h = 2 * np.pi * ratio

print(f"Random flights: D/(v l) = {flight_D:.4f}")
print(f"Counted/formula density of states = {dos_ratio:.4f}")
print(f"Half-decay energy shift / E_Th = {omega_half:.3f}")
print(f"Half-decay s for field shift = {gamma_half:.3f}")
print(f"Half-decay flux shift / (h/e) = {flux_half:.3f}")
print(f"Grid correlation at energy half point = {grid_energy:.4f}")
for aspect, value in grid_field.items():
    print(f"Grid correlation at flux half point, W/L={aspect}: {value:.4f}")
print("-- Lattice strip (hopping = lattice constant = hbar = 1, spinless)")
print(f"Width, short length, long length = {M}, {short_length}, {long_length}")
print(f"Fermi energy, disorder width = {fermi}, {disorder_width}")
print(f"Samples, open channels = {samples}, {channels}")
print(f"Golden-rule scattering time = {scattering_time:.3f}")
print(f"Golden-rule D = {lattice_D:.3f}")
print(f"Counted level spacing = {lattice_spacing:.5f}")
print(f"D/L^2 = {lattice_thouless:.5f}")
print(f"Thouless ratio = {lattice_ratio:.3f}")
print(f"2 pi x Thouless ratio = {predicted_g:.3f}")
print(f"Mean Landauer g, short and long (e^2/h) = {g_short:.3f}, {g_long:.3f}")
print(f"Bulk g with contacts removed (e^2/h) = {bulk_g:.3f}")
print(f"Standard deviation of g (e^2/h) = {fluctuation:.3f}")
print(f"Effective length with contacts = {effective_length:.1f}")
print(f"Reduction of s by wall bounces = {persistence:.3f}")
print(f"Estimated correlation energy = {energy_scale:.5f}")
print(f"Estimated correlation field (phase/plaquette) = {field_scale:.5f}")
for i, label in enumerate(("1/3", "1", "3")):
    print(f"Correlation at {label} x estimate: energy {correlation[i]:.3f},"
          f" field {correlation[i + 3]:.3f}")
print("-- Free-electron film")
print(f"k_F = {k_fermi} 1/angstrom, mean free path = {mean_path} angstrom")
print(f"L, W, t = {length:.0f}, {width:.0f}, {thickness:.0f} angstrom")
print(f"hbar^2/m = {hbar2_over_m:.4f} eV angstrom^2")
print(f"hbar D = {hbar_D:.2f} eV angstrom^2")
print(f"Density of states = {dos:.5f} 1/(eV angstrom^3)")
print(f"E_Th = hbar D/L^2 = {thouless:.3e} eV")
print(f"Level spacing Delta = {spacing:.3e} eV")
print(f"E_Th/Delta = G/(e^2/hbar) = {ratio:.2f}")
print(f"G/(e^2/h) = {g_h:.1f}")
print(f"Drude G = {conductance:.3e} S")
print(f"Correlation energy E_c = {E_c:.2e} eV")
print(f"E_c/k_B = {E_c * const.e / const.k:.3f} K")
print(f"e B_c/h = {inverse_area:.2e} 1/angstrom^2")
print(f"Correlation field B_c = {B_c:.4f} T")
print(f"Zeeman splitting at B_c (g-factor 2) = {zeeman:.2e} eV")
print(f"Twice the lattice-strip fluctuation (e^2/h) = {2 * fluctuation:.2f}")
print(f"Same value divided by film G = {2 * fluctuation / g_h:.2e}")
print("PASS")
```

It prints:

```
Random flights: D/(v l) = 0.3286
Counted/formula density of states = 0.9983
Half-decay energy shift / E_Th = 9.181
Half-decay s for field shift = 2.224
Half-decay flux shift / (h/e) = 0.822
Grid correlation at energy half point = 0.5000
Grid correlation at flux half point, W/L=0.05: 0.5011
Grid correlation at flux half point, W/L=0.1: 0.4939
-- Lattice strip (hopping = lattice constant = hbar = 1, spinless)
Width, short length, long length = 15, 25, 60
Fermi energy, disorder width = -1.4, 2.0
Samples, open channels = 200, 9
Golden-rule scattering time = 3.773
Golden-rule D = 9.949
Counted level spacing = 0.00833
D/L^2 = 0.00276
Thouless ratio = 0.332
2 pi x Thouless ratio = 2.084
Mean Landauer g, short and long (e^2/h) = 2.983, 1.525
Bulk g with contacts removed (e^2/h) = 1.821
Standard deviation of g (e^2/h) = 0.295
Effective length with contacts = 73.9
Reduction of s by wall bounces = 0.504
Estimated correlation energy = 0.01673
Estimated correlation field (phase/plaquette) = 0.00657
Correlation at 1/3 x estimate: energy 0.885, field 0.968
Correlation at 1 x estimate: energy 0.479, field 0.809
Correlation at 3 x estimate: energy 0.290, field 0.428
-- Free-electron film
k_F = 1.0 1/angstrom, mean free path = 50.0 angstrom
L, W, t = 10000, 1000, 200 angstrom
hbar^2/m = 7.6200 eV angstrom^2
hbar D = 127.00 eV angstrom^2
Density of states = 0.01330 1/(eV angstrom^3)
E_Th = hbar D/L^2 = 1.270e-06 eV
Level spacing Delta = 3.760e-08 eV
E_Th/Delta = G/(e^2/hbar) = 33.77
G/(e^2/h) = 212.2
Drude G = 8.221e-03 S
Correlation energy E_c = 1.17e-05 eV
E_c/k_B = 0.135 K
e B_c/h = 8.22e-08 1/angstrom^2
Correlation field B_c = 0.0340 T
Zeeman splitting at B_c (g-factor 2) = 3.94e-06 eV
Twice the lattice-strip fluctuation (e^2/h) = 0.59
Same value divided by film G = 2.78e-03
PASS
```
